**Induced charge of a point charge in a Keldysh sheet**

A point charge \(Q\) in a thin polarizable sheet induces \(-Q\delta^2(\mathbf r)+Qg(x)/(2\pi r_0^2)\), where \(x=r/r_0\), \(r_0=\chi/(2\varepsilon_0)\), \(\chi\) is the sheet polarizability and \(g(x)=1/x-(\pi/2)[\mathbf H_0(x)-Y_0(x)]\). The program asserts that this closed form agrees with direct Bessel integrals and with a Laplace integral, that the halo integrates to one, and that it is positive and decreasing on a grid of radii. It also sums the halo's Coulomb potential in real space and asserts that the result matches the sheet potential, whose finite-difference Laplacian returns the halo. A finite-volume solution across the layer tests the formulas for a slab of finite thickness and for a sheet between two media. For \(r_0=4\) nm and \(Q=+e\), the output gives an enclosed induced charge of \(-0.54e\) at 4 nm and \(-0.097e\) at 40 nm, with 99% of the halo inside 400 nm. The remaining output sizes the neglected thickness, substrate, free carriers and strong local field, using rough MoS\(_2\)-class inputs.

## Program and output

```python
"""Charge induced by a point charge Q in a thin polarizable (Keldysh) sheet.

Result under test, with x = r/r0 and r0 = chi/(2 eps0), chi = sheet
polarizability (P = -chi grad phi):
  sigma(r) = -Q delta(r) + Q g(x)/(2 pi r0^2),
  g(x) = 1/x - (pi/2)[H0(x) - Y0(x)]  (H: Struve, Y: Bessel),
  g > 0, g -> 1/x^3 at large x, integral of x g(x) dx = 1,
so the total induced charge is zero.
Charge inside radius R, in units of Q, with X = R/r0:
  N = -(pi/2) X [H1(X) - Y1(X) - 2/pi].
Slab model: thickness d, constants eps_par (in plane), eps_perp (normal).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import struve, yv, jv, jn_zeros, ellipkm1, k0

GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(40)


def potential_shape(x):
    """In-plane potential in units of Q/(4 pi eps0 r0)."""
    return np.pi / 2 * (struve(0, x) - yv(0, x))


def halo_shape(x):
    """g(x); series at large x avoids loss of digits by cancellation."""
    if x > 100:
        return 1 / x**3 - 9 / x**5 + 225 / x**7
    return 1 / x - potential_shape(x)


def enclosed_charge(x):
    """Induced charge within radius x*r0, in units of Q."""
    return -np.pi / 2 * x * (struve(1, x) - yv(1, x) - 2 / np.pi)


def bessel_integral(func, order, r):
    """Integral over q from 0 to infinity of func(q) J_order(q r).

    Panels end at Bessel zeros; repeated averaging of the partial sums
    gives the limit of the alternating series."""
    edges = np.concatenate(([0.0], jn_zeros(order, 80) / r))
    half = np.diff(edges) / 2
    mid = (edges[1:] + edges[:-1]) / 2
    q = mid[:, None] + half[:, None] * GAUSS_X
    panels = half * np.sum(GAUSS_W * func(q) * jv(order, q * r), axis=1)
    partial = np.cumsum(panels)
    for _ in range(40):
        partial = (partial[1:] + partial[:-1]) / 2
    return partial[-1]


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# --- closed form against the inverse transform and the Laplace form ---
for x in (0.25, 1.0, 3.0, 10.0):
    direct = bessel_integral(lambda q: q / (1 + q), 0, x)
    assert close(halo_shape(x), direct, 1e-6)
    laplace = quad(lambda t: np.exp(-x * t) * (1 - 1 / np.sqrt(1 + t * t)),
                   0, np.inf, epsabs=1e-12, limit=200)[0]
    assert close(halo_shape(x), laplace, 1e-6)
    inside = x * bessel_integral(lambda q: -q / (1 + q), 1, x)
    assert close(enclosed_charge(x), inside, 1e-6)

# --- limits: near form, inverse-cube tail, total halo charge ---
assert abs(1e-3 * halo_shape(1e-3) - 1) < 0.01
tail_check = 30**3 * bessel_integral(lambda q: q / (1 + q), 0, 30.0)
assert abs(tail_check - (1 - 9 / 30**2)) < 1e-3
halo_total = sum(quad(lambda x: x * halo_shape(x), a, b, limit=200)[0]
                 for a, b in ((0, 1), (1, 10), (10, 100), (100, np.inf)))
assert abs(halo_total - 1) < 1e-6
grid = np.geomspace(1e-3, 1e3, 400)
values = np.array([halo_shape(x) for x in grid])
assert np.all(values > 0) and np.all(np.diff(values) < 0)

# --- mathematical contrast: sigma(q) analytic in q^2, no power-law tail ---
analytic_halo = bessel_integral(lambda q: q / (1 + q * q), 0, 12.0)
assert abs(analytic_halo - k0(12.0)) < 1e-8
assert analytic_halo < 0.01 * halo_shape(12.0)


# --- real-space loop: halo -> Coulomb potential -> Laplacian -> halo ---
def coulomb_of_halo(x):
    """Potential of the halo summed ring by ring, units Q/(4 pi eps0 r0)."""
    def ring(s):
        p = ((x - s) / (x + s))**2
        return 2 / np.pi * halo_shape(s) * s * ellipkm1(p) / (x + s)
    parts = ((0, x), (x, 2 * x), (2 * x, 100 * x), (100 * x, np.inf))
    return sum(quad(ring, a, b, limit=200)[0] for a, b in parts)


for x in (0.5, 2.0, 6.0):
    assert close(coulomb_of_halo(x), potential_shape(x), 1e-5)
    h = 1e-3 * x
    up, here, down = (potential_shape(x + s) for s in (h, 0, -h))
    laplacian = (up - 2 * here + down) / h**2 + (up - down) / (2 * h * x)
    assert close(laplacian, halo_shape(x), 1e-4)


# --- slab of finite thickness between two media ---
def slab_numeric(q, d, eps_par, eps_perp, eps_top, eps_bottom, n=2000):
    """Finite-volume solution across the slab, unit charge at mid-plane.

    Returns the slab's z-integrated induced charge and 2 q phi(mid)."""
    h = d / n
    weight = np.full(n + 1, h)
    weight[[0, -1]] = h / 2
    diag = np.full(n + 1, 2 * eps_perp / h)
    diag[[0, -1]] = eps_perp / h
    diag += eps_par * q * q * weight
    diag[0] += eps_bottom * q
    diag[-1] += eps_top * q
    bands = np.zeros((3, n + 1))
    bands[0, 1:] = bands[2, :-1] = -eps_perp / h
    bands[1] = diag
    source = np.zeros(n + 1)
    source[n // 2] = 1
    phi = solve_banded((1, 1), bands, source)
    return -(eps_par - 1) * q * q * np.sum(weight * phi), 2 * q * phi[n // 2]


def slab_formula(q, d, eps_par, eps_perp):
    """Induced charge of the slab in vacuum, in units of Q."""
    s = 1 / np.sqrt(eps_par * eps_perp)
    ka = q * np.sqrt(eps_par / eps_perp) * d / 2
    return -(1 - 1 / eps_par) * (1 - s / (np.sinh(ka) + s * np.cosh(ka)))


eps_substrate = 3.9
kappa = (1 + eps_substrate) / 2
thin = 1e-4
for q in (0.01, 0.3, 1.0, 3.0):        # lengths in units of r0
    charge, net = slab_numeric(q, thin, 1 + 2 / thin, 1.0,
                               1.0, eps_substrate, n=200)
    assert close(charge, -q / (kappa + q), 2e-3)
    assert close(net, 1 / (kappa + q), 2e-3)

# --- worked example ---
r0 = 4.0            # nm
thickness = 0.6     # nm
eps_perp = 6.0
eps_par = 1 + 2 * r0 / thickness
for q in (0.05, 0.5, 5.0, 40.0):       # 1/nm
    numeric = slab_numeric(q, thickness, eps_par, eps_perp, 1.0, 1.0)[0]
    assert close(slab_formula(q, thickness, eps_par, eps_perp), numeric, 1e-3)
point_part = -(1 - 1 / eps_par)
assert close(numeric, point_part, 1e-3)

print("INPUTS (rough, MoS2-class monolayer, Q = +e)")
print(f"screening length r0 = {r0:.1f} nm")
chi_si = 2 * const.epsilon_0 * r0 * 1e-9
print(f"sheet polarizability chi = {chi_si:.3e} F")
print("HALO DENSITY, suspended sheet")
for r in (1.0, 4.0, 12.0, 40.0):
    density = halo_shape(r / r0) / (2 * np.pi * r0**2)
    tail = r0 / (2 * np.pi * r**3)
    print(f"r = {r:4.0f} nm: halo {density:.3e}, tail law {tail:.3e} e/nm^2")
density_r0 = halo_shape(1.0) / (2 * np.pi * r0**2)
print(f"halo at r0, converted = {density_r0 * 1e14:.3e} e/cm^2")
print("INDUCED CHARGE INSIDE RADIUS R")
for r in (1.0, 4.0, 12.0, 40.0):
    sheet = enclosed_charge(r / r0)
    slab = r * bessel_integral(
        lambda q: slab_formula(q, thickness, eps_par, eps_perp), 1, r)
    print(f"R = {r:4.0f} nm: sheet {sheet:.4f} e, slab {slab:.4f} e,"
          f" -r0/R = {-r0 / r:.4f}")
assert close(slab, sheet, 0.02)
for share in (0.5, 0.99):
    radius = r0 * brentq(lambda x: 1 + enclosed_charge(x) - share, 0.01, 300)
    print(f"radius holding {100 * share:.0f}% of halo = {radius:.2f} nm")
print(f"integral of halo = {halo_total:.7f} e")
print(f"30^3 g(30) by Bessel integral = {tail_check:.5f}")
print(f"analytic-sigma(q) halo / g at x=12 = "
      f"{analytic_halo / halo_shape(12.0):.2e}")

print("NEGLECTED: THICKNESS")
print(f"slab thickness = {thickness:.1f} nm, eps_perp = {eps_perp:.1f}")
print(f"slab eps_par = {eps_par:.2f}")
print(f"point part of z-integrated slab charge = {point_part:.4f} e")
print("NEGLECTED: SUBSTRATE (SiO2 half-space touching sheet, vacuum above)")
print(f"substrate constant = {eps_substrate:.1f}, kappa = {kappa:.2f}")
print(f"reduced length r0/kappa = {r0 / kappa:.3f} nm")
print(f"sheet charge inside 4 nm = {enclosed_charge(4 * kappa / r0):.4f} e")
print(f"net charge of surroundings = {-(1 - 1 / kappa):.4f} e")

print("NEGLECTED: FREE CARRIERS")
on_density = 1e12                       # cm^-2
disc = np.pi * (40e-7)**2               # cm^2
print(f"on-state density = {on_density:.1e} cm^-2")
print(f"carriers within 40 nm = {on_density * disc:.1f}")
print(f"density for 0.01 carrier there, attraction by Q ignored = {0.01 / disc:.2e} cm^-2")
temperature, gap, mass, degeneracy = 300.0, 2.0, 0.5, 4
thermal = const.k * temperature
band_density = (degeneracy * mass * const.m_e * thermal
                / (2 * np.pi * const.hbar**2) * 1e-4)
intrinsic = band_density * np.exp(-gap * const.e / (2 * thermal))
print(f"T = {temperature:.0f} K, gap = {gap:.1f} eV, mass = {mass:.1f} m_e,"
      f" spin-valley = {degeneracy}")
print(f"band density N = {band_density:.2e} cm^-2")
print(f"intrinsic density = {intrinsic:.1e} cm^-2")
assert intrinsic < 0.01 / disc

print("NEGLECTED: STRONG FIELD AND TUNNELLING (thin-sheet values)")
coulomb_volt = const.e / (4 * np.pi * const.epsilon_0 * r0 * 1e-9)
field = -coulomb_volt * enclosed_charge(1 / r0) / 1e-9    # V/m at 1 nm
step = 1e-4
slope = (potential_shape(1 / r0 - step)
         - potential_shape(1 / r0 + step)) / (2 * step)
assert close(field, coulomb_volt * slope / (r0 * 1e-9), 1e-5)
lattice = 0.32                          # nm
energy = coulomb_volt * potential_shape(lattice / r0)
print(f"in-plane field at 1 nm = {field / 1e8:.3f} MV/cm")
print(f"lattice constant = {lattice:.2f} nm")
print(f"field x lattice constant / gap = {field * lattice * 1e-9 / gap:.4f}")
print(f"potential energy at one lattice constant = {energy:.3f} eV")
assert energy < gap

print("every check passed")
```

Printed output:

```
INPUTS (rough, MoS2-class monolayer, Q = +e)
screening length r0 = 4.0 nm
sheet polarizability chi = 7.083e-20 F
HALO DENSITY, suspended sheet
r =    1 nm: halo 2.276e-02, tail law 6.366e-01 e/nm^2
r =    4 nm: halo 2.441e-03, tail law 9.947e-03 e/nm^2
r =   12 nm: halo 2.305e-04, tail law 3.684e-04 e/nm^2
r =   40 nm: halo 9.210e-06, tail law 9.947e-06 e/nm^2
halo at r0, converted = 2.441e+11 e/cm^2
INDUCED CHARGE INSIDE RADIUS R
R =    1 nm: sheet -0.8171 e, slab -0.7790 e, -r0/R = -4.0000
R =    4 nm: sheet -0.5389 e, slab -0.5198 e, -r0/R = -1.0000
R =   12 nm: sheet -0.2772 e, slab -0.2725 e, -r0/R = -0.3333
R =   40 nm: sheet -0.0973 e, slab -0.0970 e, -r0/R = -0.1000
radius holding 50% of halo = 4.68 nm
radius holding 99% of halo = 399.88 nm
integral of halo = 1.0000000 e
30^3 g(30) by Bessel integral = 0.99026
analytic-sigma(q) halo / g at x=12 = 4.02e-03
NEGLECTED: THICKNESS
slab thickness = 0.6 nm, eps_perp = 6.0
slab eps_par = 14.33
point part of z-integrated slab charge = -0.9302 e
NEGLECTED: SUBSTRATE (SiO2 half-space touching sheet, vacuum above)
substrate constant = 3.9, kappa = 2.45
reduced length r0/kappa = 1.633 nm
sheet charge inside 4 nm = -0.3211 e
net charge of surroundings = -0.5918 e
NEGLECTED: FREE CARRIERS
on-state density = 1.0e+12 cm^-2
carriers within 40 nm = 50.3
density for 0.01 carrier there, attraction by Q ignored = 1.99e+08 cm^-2
T = 300 K, gap = 2.0 eV, mass = 0.5 m_e, spin-valley = 4
band density N = 1.08e+13 cm^-2
intrinsic density = 1.7e-04 cm^-2
NEGLECTED: STRONG FIELD AND TUNNELLING (thin-sheet values)
in-plane field at 1 nm = 2.941 MV/cm
lattice constant = 0.32 nm
field x lattice constant / gap = 0.0471
potential energy at one lattice constant = 0.978 eV
every check passed
```
